\section*{Weibull lifetimes from many weak spots with power-law early failure, part 2}

A dielectric sample has $N$ weak spots and fails when the first of them fails, at time $M_N$. Each spot has failed by time $t$ with probability $F(t)$, where $F/(c\,t^b)\to1$ as $t\to0^+$. The time scale is
\begin{equation}
\eta_N=(cN)^{-1/b},\qquad\text{so that}\qquad N c\,\eta_N^b=1 .
\label{eta}
\end{equation}
With $r=t/\eta_N$ fixed, $NF\to\lambda=r^b$, and the sample survival $S_N$ tends to the Weibull law $e^{-r^b}$ of slope $b$. Two routes gave this for independent, identical spots. The product route uses
\begin{equation}
S_N(t)=P(M_N>t)=[1-F(t)]^N,\qquad -\ln S_N=-N\ln(1-F),
\label{product}
\end{equation}
and, for $0\le u<1$, the logarithmic bounds
\begin{equation}
u\le-\ln(1-u)\le\frac{u}{1-u}.
\label{bounds}
\end{equation}
The counting route uses the number $K$ of spots failed by time $t$. Here $B_j=E\binom Kj$ is the sum, over all groups of $j$ spots, of the probability that the whole group has failed. Even without independence,
\begin{equation}
\sum_{j=0}^{m_{\rm odd}}(-1)^jB_j\le P(K=0)\le\sum_{j=0}^{m_{\rm even}}(-1)^jB_j ,
\label{bonf}
\end{equation}
so $B_j\to\lambda^j/j!$ for each fixed $j$ gives the limit.

A Weibull plot shows $\ln(-\ln S)$ against $\ln t$. There $N$ only shifts a fixed single-spot curve vertically:
\begin{equation}
\ln(-\ln S_N)=\ln N+\ln[-\ln(1-F(t))].
\label{shift}
\end{equation}

In the site model a spot fails when all its $n$ independent sites are defective, each with probability $1-e^{-x}$ by time $t$, where $x=(t/\tau)^\alpha$. Then $F=(1-e^{-x})^n$, $b=n\alpha$ and $c=\tau^{-b}$. Putting this $F$ in (\ref{product}) gives the finite-$N$ law, called "exact" in the computed values. For $n\ge2$, with $q=1+1/n$, the largest error of the limiting survival and the 63.2\,\% life are
\begin{equation}
D_N\simeq\frac n2N^{-1/n}q^qe^{-q},
\label{gap}
\end{equation}
\begin{equation}
t_{63}\simeq\eta_N\left(1+\frac{N^{-1/n}}{2\alpha}\right).
\label{t63}
\end{equation}

The computed values also list three earlier checks: spot density $\tfrac12t^2e^{-t}$ ("density t^2"), $F=t^2[1+t\sin(1/t)]$ near zero ("wavy start"), and lognormal spots, which have no early power law.

\subsection{What the two derivations assume}

Both use the early power law, through $NF\to r^b$. Both ignore the late part of $F$. They differ in how they use independence and in what they return.

The product route needs the joint survival probability to factor. In exchange it gives a formula for every $N$, and from it the size of the error and the shift on the Weibull plot. It does not need identical spots. If spot $i$ has failure probability $F_i$, summing the logarithmic bounds gives
\begin{equation}
\sum_iF_i\le-\ln S_N\le\frac{\sum_iF_i}{1-\max_iF_i},
\end{equation}
and the same limit follows if, at $t=\eta_N r$, the sum tends to $r^b$ and the largest $F_i$ tends to zero.

The counting route needs a different condition, $B_j\to\lambda^j/j!$ for each fixed $j$, which some dependence between spots leaves intact. Let $N$ be even and group the spots into independent neighbouring pairs, where both members of a pair have failed with probability $p_2(t)$. A group of $j$ spots containing $m\ge1$ complete pairs has failed with probability $p_2^mF^{j-2m}$, and there are at most $(N/2)^mN^{j-2m}$ such groups. Their part of $B_j$ is at most $(Np_2/2)^m(NF)^{j-2m}$. It vanishes if $Np_2\to0$, that is, if at the times of interest hardly any sample contains a doubly failed pair. The remaining groups number $2^j\binom{N/2}{j}\simeq N^j/j!$ and give $\lambda^j/j!$. The Weibull limit then holds with the same slope and scale, although the survival probability of the sample is $(1-2F+p_2)^{N/2}$, which equals $(1-F)^N$ only if $p_2=F^2$. In this example the survival still factors over pairs, so the product route applied to pairs gives the same limit.

If the two members of each pair fail together, $p_2=F$ and $Np_2$ does not vanish. The sample then has $N/2$ independent units, and
\begin{equation}
S_N=(1-F)^{N/2}\to e^{-r^b/2}.
\end{equation}
The slope is still $b$ and the scale is longer by $2^{1/b}$. This short-range dependence has changed the effective number of spots.

\subsection{Scatter among spots and scatter among samples}

Let the lifetime of each spot be multiplied by its own factor $e^{\sigma z}$, with $z$ a standard normal variable drawn independently for each spot. The spots remain independent and share the averaged failure probability $\bar F(t)=E\,F(te^{-\sigma z})$. For the site model $1-e^{-x}\le x$ gives $F(t)\le c\,t^b$ at all times, so the early limit may be taken inside the average. With $E\,e^{-az}=e^{a^2/2}$,
\begin{equation}
\frac{\bar F(t)}{c\,t^b}\to E\,e^{-b\sigma z}=e^{b^2\sigma^2/2}.
\end{equation}
The power is unchanged and $c$ is larger. Since $\eta_N\propto c^{-1/b}$, the scale is multiplied by
\begin{equation}
e^{-b\sigma^2/2}.
\label{within}
\end{equation}

Now let one factor $e^{sz}$ be shared by all spots of a sample, with $z$ differing between samples. At given $z$ the derivations apply with $\lambda$ replaced by $\lambda e^{-bsz}$. Averaging over samples gives
\begin{equation}
B_j\to\frac{\lambda^j}{j!}\,e^{b^2s^2j^2/2},\qquad
\frac{B_j}{B_1^j/j!}\to e^{b^2s^2j(j-1)/2}.
\end{equation}
For $j\ge2$ and $s>0$ the last ratio exceeds one. Failed spots are concentrated in the short-lived samples, and more spots do not remove the excess.

The limiting law is the average of $\exp(-r^be^{-bsz})$ over $z$, which is not Weibull. One measure of its slope is $\pi/(\sqrt6\,\Delta)$, where $\Delta$ is the standard deviation of log life. For a pure Weibull law $r^b=Y$ with $Y$ exponentially distributed, so $\ln r=(\ln Y)/b$. The logarithm of $E\,Y^v=\Gamma(1+v)$ has second derivative $\sum_{k\ge1}k^{-2}=\pi^2/6$ at $v=0$, which is the variance of $\ln Y$. The measure thus returns $b$. The shared factor adds an independent variance $s^2$:
\begin{equation}
\Delta^2=\frac{\pi^2}{6b^2}+s^2,\qquad
b_{\rm eff}=\left(\frac1{b^2}+\frac{6s^2}{\pi^2}\right)^{-1/2}.
\label{shared}
\end{equation}
This describes the spread as a whole. At very small $\lambda$ the failed fraction tends to $\lambda e^{b^2s^2/2}$, because $1-e^{-v}\le v$ and $1-e^{-v}\simeq v$ for small $v$. The lowest end of the plot therefore still has slope $b$.

\subsection{Three comb structures under stress}

Consider comb structures with one weak spot per micrometre of length, $n=3$ sites per spot, $\alpha=0.5$ and $\tau=5000$ h at the stress condition. Then $b=3\times0.5=1.5$. For a 10 mm comb $N=10^4$, and
\begin{equation}
\eta_N=5000\ \text{h}\times(10^4)^{-2/3}=10.77\ \text{h}.
\end{equation}
The correction $N^{-1/3}/(2\alpha)$ is $0.046$, which gives a 63.2\,\% life of $11.27$ h; the finite-$N$ law gives $11.29$ h. Between 10\,\% and 90\,\% failures the slope is $1.47$, against $1.44$ for 1 mm and $1.49$ for 1 m. The largest error of the limiting survival probability falls from $0.059$ at 1 mm to $0.027$ at 10 mm and $0.006$ at 1 m, close to the leading-order values $0.058$, $0.027$ and $0.006$.

The product law was tested by drawing site lifetimes at random for 3000 samples of 1000 spots. The largest gap between the sampled and the calculated distribution was $0.009$, where $0.036$ was allowed.

Suppose the 10 mm comb is measured and the 63.2\,\% life of the 1 m comb is wanted, at the same stress. The number of spots rises by a factor of $100$:
\begin{align}
\text{with } b=1.5:&\quad 11.29\ \text{h}\times100^{-1/1.5}=0.524\ \text{h},\\
\text{with the apparent slope } 1.471:&\quad 11.29\ \text{h}\times100^{-1/1.471}=0.493\ \text{h}.
\end{align}
The finite-$N$ law gives $0.505$ h, or 30 minutes. Relative to it the first estimate is 4\,\% too long and the second 2\,\% too short. The vertical shift explains both signs. Going from $10^4$ to $10^6$ spots means moving down the single-spot curve, and the slope that counts is its mean over that stretch, $\ln100/\ln(11.29/0.505)=1.48$. This lies between the two values used.

For early failures of the 1 m comb, $\eta_N=0.500$ h $=1800$ s. The 0.1\,\% life is close to $1800\ \text{s}\times(0.001)^{2/3}=18$ s, as in the finite-$N$ law.

\subsection{Beside a real interconnect dielectric}

The setting resembles accelerated tests of porous SiCOH between copper lines: 40 nm spacing, 12 V, hence 3 MV/cm, and 398 K. These values, like those below, are rough. The site number, $\alpha$, $\tau$ and the spot density are choices of the model, not measured properties. A slope of $1.5$ is within the range of low slopes that such dielectrics can show. The stress field is far above that of normal operation, and no life at use voltage follows from these numbers. One assumption that real devices do not meet exactly is that all combs are alike. Let log life fall linearly with field at $\gamma=4$ cm/MV. One nanometre of spacing then changes log life by $4\times3/40=0.30$. Differences between combs of 1 nm in mean spacing, 2 K in temperature (activation energy 0.7 eV) and 20\,\% in spot number, all standard deviations, contribute $0.30$, $0.10$ and $0.13$. Their root sum of squares is $s=0.34$, and (\ref{shared}) lowers the slope, measured by the standard deviation of log life, from $1.50$ to $1.39$. The plot is curved: in the limit of many spots its slope between 10\,\% and 90\,\% failures is $1.37$, and the local slope falls from $1.50$ at 0.1\,\% to $1.19$ at 90\,\%. The finite-$N$ law averaged over the shared factor gives $1.387$ for $10^6$ spots and $1.391$ for $10^9$, so adding spots does not restore $1.5$.

Not every neglected effect leaves the limiting slope alone. If a fixed fraction $f>0$ of the spots needed only two defective sites, $F\simeq f x^2$ would dominate at early times, and the slope would tend to $2\alpha=1.0$ however small $f$ is. The two terms are equal near $x=f$, so the limit needs $N\gg f^{-3}$; for $f=10^{-3}$ the slope between 10\,\% and 90\,\% is still $1.43$ at $10^6$ spots and $1.18$ at $10^9$. The model assumes that there are no such spots. Two further effects, spacing scatter within a comb and defect feedback within a spot, act mainly on the scale, and in the limit of many spots only on the scale. A spacing scatter of 2 nm among the spots of one comb gives $\sigma=0.60$, and (\ref{within}) shortens life by the factor $e^{-0.27}=0.76$. With the field taken as voltage over spacing, and spacings cut off at six standard deviations, the factor in the limit of many spots is $0.715$. Among a million spots, one on average would be narrower than about 30.5 nm. The field at that width is 3.9 MV/cm, below a rough breakdown field of 7 MV/cm.

Defects may also speed up the creation of further defects in their own spot. The defect size used next serves only to size this feedback. Three defects of 1 nm would leave 37 of the 40 nm, at 3.2 MV/cm, so $n=3$ is not a geometric count of defects bridging the gap. If each removes 1 nm of insulating path, the higher field shortens the time scale $\tau$ of the remaining sites by a factor of $1.36$ after the first defect and of $1.88$ after the second, both relative to the undamaged spot. Assume that the failure rate of a site at any moment is that of a site held at the present field from the start. In the variable $x$ of the undamaged spot, the rate is then multiplied by $g_1=1.36^\alpha$ after the first defect and by $g_2=1.88^\alpha$ after the second. At small $x$ the three successive rates are $3$, $2g_1$ and $g_2$, and three ordered events fill a volume $x^3/6$:
\begin{equation}
F\simeq3\cdot2g_1\cdot g_2\,\frac{x^3}{6}=g_1g_2\,x^3 .
\end{equation}
Here $g_1g_2=(1.36\times1.88)^{0.5}=1.60$. The slope stays at $1.5$ and the scale is multiplied by $1.60^{-1/1.5}=0.73$. Suppose instead that the sites accumulated age at the faster rate after each defect. With speed-up $A$, the age $a$ at time $t$ is below $At$, and the failure rate is $(At/a)^{1-\alpha}$ times the one assumed above, which is larger for $\alpha<1$. For $\alpha=0.5$ the slope is the same and the scale factor is $0.66$ in place of $0.73$. This dependence acts inside a spot, so the spots remain independent of one another and both derivations still apply. The numerical output lists most of the values used here.

\section*{Computed values}
\begin{verbatim}
sites per spot 3, site exponent 0.5, b = 1.5
site time scale tau = 5000 h
weak spots per mm = 1000
comb 1 mm: N = 1000
  limit scale eta = 50.0000 h
  exact 63.2 % life = 55.4847 h
  slope, 10 % to 90 % = 1.4364
  local slope at 63.2 % = 1.4231
  survival gap 0.05881, formula 0.05803
comb 10 mm: N = 10000
  limit scale eta = 10.7722 h
  exact 63.2 % life = 11.2940 h
  slope, 10 % to 90 % = 1.4709
  local slope at 63.2 % = 1.4647
  survival gap 0.02713, formula 0.02693
comb 1000 mm: N = 1000000
  limit scale eta = 0.5000 h
  exact 63.2 % life = 0.5050 h
  slope, 10 % to 90 % = 1.4938
  local slope at 63.2 % = 1.4925
  survival gap 0.00581, formula 0.00580
simulation: 3000 samples of 1000 spots
  gap to exact law 0.0089, allowed 0.0356
10 mm to 1 m, slope b: 0.5242 h
10 mm to 1 m, apparent slope: 0.4933 h
1 m comb, exact 63.2 % life: 30.30 min
1 m comb, exact 0.1 % life: 18.02 s
1 m comb, limit 0.1 % life: 18.01 s
density t^2: gap to slope 3 0.00053, to slope 2 0.109
wavy start: gap 0.000041, local slopes 1.000, 3.000
lognormal spots, N = 1e3, 1e6, 1e9: slopes 3.54, 5.08, 6.26
spacing 40 nm, 12 V, 3.00 MV/cm, 398 K
rough: gamma 4.0 cm/MV, activation 0.7 eV
spacing sd: within 2.0 nm, between 1.0 nm
within-comb log-life sd = 0.600
  life factor: linear 0.763, full field 0.715
between combs: temperature sd 2.0 K, count sd 0.2
  log-life sd: spacing 0.300, temperature 0.103, count 0.133
  total shared log-life sd = 0.344
  slope: formula 1.3916, N=1e6 1.3873, N=1e9 1.3912
defect size 1.0 nm: site speed-up 1.360, then 1.881
  c ratio 1.597, formula 1.599
  life factor 0.731, slope 1.4988
narrowest of 1e6 spots: 30.5 nm, 3.94 MV/cm
rough breakdown field: 7.0 MV/cm
\end{verbatim}
